# Lattice energies from charges and radii

**Conventions.** I write $U$ for the lattice energy: the positive molar energy that takes a static crystal to resting, widely separated gaseous ions. Temperature and pressure are zero, and zero-point motion is left out. $z_+$ and $z_-$ are the magnitudes of the charge numbers, $\nu$ is the number of ions per formula unit, and $r$ is the shortest cation–anion distance. With $A=N_Ae^2/(4\pi\varepsilon_0)$, the Madelung constant $M$ is defined by the molar Coulomb energy

$$E_C=-\frac{A\,M\,z_+z_-}{r}.$$

I also use $m=M/\nu$, the constant per ion.

## Problem 1. Two Madelung constants

Find $M$ for the rock-salt structure ($M_R$) and the caesium-chloride structure ($M_C$).

**Solution.** In both structures cation and anion sites can be interchanged, so the potential at one cation gives $M$. I use unit charges and measure potentials in $e/(4\pi\varepsilon_0)$. The potential at the cation is then $-M/r$.

I put the sites on a cubic grid of spacing 1. Rock salt has charges $(-1)^{i+j+k}$ on the grid points, with $r=1$. Caesium chloride has $+1$ on every grid point and $-1$ on every cube centre, with $r=\sqrt3/2$. For each distance $R$ I insert

$$\frac1R=\int_0^\infty s^{-1/2}e^{-\pi R^2s}\,ds$$

and sum over the lattice under the integral, which fixes the order of summation. The triple sums become cubes of

$$\theta_3=\sum_n e^{-\pi n^2s},\quad \theta_4=\sum_n(-1)^ne^{-\pi n^2s},\quad \theta_2=\sum_n e^{-\pi(n+1/2)^2s},$$

where $n$ runs over all integers. Leaving out the ion at the origin gives

$$M_R=\int_0^\infty\frac{1-\theta_4^3}{\sqrt s}\,ds,\qquad M_C=\frac{\sqrt3}{2}\int_0^\infty\frac{1+\theta_2^3-\theta_3^3}{\sqrt s}\,ds .$$

Poisson summation gives $\theta_3(s)=s^{-1/2}\theta_3(1/s)$, $\theta_4(s)=s^{-1/2}\theta_2(1/s)$ and $\theta_2(s)=s^{-1/2}\theta_4(1/s)$. I apply these below $s=1$ and substitute $s\to1/s$ there:

$$M_R=2+\int_1^\infty\left[\frac{1-\theta_4^3}{\sqrt s}-\theta_2^3\right]ds,$$

$$M_C=\frac{\sqrt3}{2}\left\{2+\int_1^\infty\left[\frac{1+\theta_2^3-\theta_3^3}{\sqrt s}+\theta_4^3-\theta_3^3\right]ds\right\}.$$

The integrals give $M_R$ = 1.7476 and $M_C$ = 1.7627.

## Problem 2. Two more structures by superposition

Obtain $M$ for zinc blende ($M_Z$) and fluorite ($M_F$) without another lattice sum.

**Solution.** I keep the cubic grid, now with spacing $d$. In fluorite the cations, charge $+2$, sit on grid points with even $i+j+k$. The anions, charge $-1$, sit on all cube centres, so $r=\sqrt3\,d/2$.

This charge pattern is the caesium-chloride pattern plus the rock-salt pattern on the grid points: the even points get $1+1=2$ and the odd points get $1-1=0$. Inversion through a cube centre exchanges even and odd points, so the rock-salt pattern produces zero potential at the centres. Hence

$$\phi_{\rm cation}=-\frac{M_C}{r}-\frac{M_R}{d},\qquad \phi_{\rm anion}=+\frac{M_C}{r}.$$

The energy of one formula unit is $\tfrac12(2\phi_{\rm cation}-2\phi_{\rm anion})=-2M_C/r-M_R/d$. By definition it equals $-2M_F/r$, so

$$M_F=M_C+\frac{\sqrt3}{4}M_R .$$

In zinc blende the cations, charge $+1$, sit on the even grid points and the anions on alternate cube centres. This is half the sum of three patterns: caesium chloride, rock salt on the grid, and rock salt on the centres. The third gives zero potential at a grid point, by the same inversion argument. The cation potential is therefore $-\tfrac12(M_C/r+M_R/d)$. Cation and anion sites are interchangeable, so

$$M_Z=\frac12\left(M_C+\frac{\sqrt3}{2}M_R\right).$$

The values are $M_F$ = 2.5194 and $M_Z$ = 1.6381.

## Problem 3. The Born–Mayer energy

Add a repulsion $Be^{-r/\rho}$ to the Coulomb energy and eliminate $B$.

**Solution.** The molar energy is

$$E(r)=-\frac{AMz_+z_-}{r}+Be^{-r/\rho}.$$

At the equilibrium distance, which I again call $r$, $dE/dr=0$ gives

$$Be^{-r/\rho}=\frac{AMz_+z_-\,\rho}{r^2}.$$

Inserting this and using $U=-E$,

$$U=\frac{AMz_+z_-}{r}\left(1-\frac{\rho}{r}\right).$$

The second derivative at this point is $(AMz_+z_-/r^2)(1/\rho-2/r)$. The stationary point is a minimum when $r>2\rho$, a condition that returns in Problem 5.

## Problem 4. Removing the structure

How much does the energy change if I use the rock-salt value $m_R=M_R/2$ and a six-coordinate distance for every structure?

**Solution.** I let each cation–anion contact contribute the same repulsion $be^{-r/\rho}$. With $c$ contacts per ion, the energy per mole of ions is

$$\frac{E}{\nu}=-\frac{A\,m\,z_+z_-}{r}+c\,b\,e^{-r/\rho}.$$

The reference has $m=m_R$, $c=3$ and equilibrium distance $r_0$, with the same $z_+z_-$, $b$ and $\rho$. For fluorite this reference is a set of coefficients rather than a crystal. Dividing the two equilibrium conditions gives

$$\frac{m}{m_R}\left(\frac{r_0}{r}\right)^2=\frac c3\,e^{-(r-r_0)/\rho},$$

and dividing the two energies gives

$$\frac{U}{U_0}=\frac{m}{m_R}\,\frac{r_0}{r}\,\frac{1-\rho/r}{1-\rho/r_0}.$$

The product $z_+z_-$ has cancelled. I assume $\rho$ = 0.0345 nm here and throughout, and for this test an assumed $r_0$ = 0.28 nm.

| structure | $c$ | $m$ | $r/r_0$ | $U/U_0$ |
|---|---|---|---|---|
| rock salt | 3 | 0.8738 | 1 | 1 |
| caesium chloride | 4 | 0.8813 | 1.045 | 0.9708 |
| fluorite | 8/3 | 0.8398 | 0.9872 | 0.9718 |
| zinc blende | 2 | 0.8190 | 0.9437 | 0.9849 |

The values of $m$ span 7.1 percent of $m_R$, while the energies span 2.9 percent of $U_0$, less than half as much. In zinc blende the smaller $m$ comes with a shorter distance, and in caesium chloride the larger $m$ comes with a longer one.

I therefore keep $m_R$ for all structures and pair it with $r=r_++r_-$, the sum of six-coordinate radii. This is the **Kapustinskii equation**:

$$U=\frac{K\,\nu\,z_+z_-}{r}\left(1-\frac{\rho}{r}\right),\qquad K=\frac{A\,M_R}{2}.$$

Its constant is $K$ = 121.4 kJ nm/mol. The premises are ionic charges, central Born–Mayer repulsion with a common $\rho$, and the replacement of $m$ and $r$ by their six-coordinate values.

## Problem 5. From energy back to radius

A lattice energy $U$ is known. Which distance does the Kapustinskii equation assign to it?

**Solution.** With $C=K\nu z_+z_-$ the equation reads $Ur^2-Cr+C\rho=0$, and its roots are

$$r=\frac{C}{2U}\left(1\pm\sqrt{1-\frac{4U\rho}{C}}\right).$$

From

$$\frac{dU}{dr}=-\frac{C}{r^2}\left(1-\frac{2\rho}{r}\right)$$

I see that $U$ rises up to $r=2\rho$, where it equals $C/(4\rho)$, and falls beyond. The minimum condition of Problem 3 selects $r>2\rho$, hence the plus sign:

$$r=\frac{C}{2U}\left(1+\sqrt{1-\frac{4U\rho}{C}}\right),\qquad U<\frac{C}{4\rho}.$$

Subtracting the known radius of the counter-ion leaves the **thermochemical radius** of the other ion. It is the radius that makes the equation reproduce $U$.

## Problem 6. A model NaCl₂

Does NaCl₂, built from Na²⁺ and Cl⁻, hold together against $\mathrm{NaCl_2\to NaCl+\tfrac12Cl_2}$?

**Solution.** I treat a model system in which chlorine is released as free molecules. All its parameters are assumed:

- six-coordinate radii of 0.10 nm for Na⁺, 0.08 nm for Na²⁺ and 0.18 nm for Cl⁻;
- an energy $I_2$ = 4500 kJ/mol to ionize Na⁺ to Na²⁺;
- an energy $E_A$ = 350 kJ/mol released when Cl binds an electron;
- a dissociation energy $D$ = 240 kJ/mol of Cl₂.

The Kapustinskii equation gives:

- NaCl, with $\nu z_+z_-=2$: $U_1$ = 760 kJ/mol;
- NaCl₂, with $\nu z_+z_-=6$: $U_2$ = 2430 kJ/mol.

I count energies from gaseous Na⁺ and Cl atoms. NaCl lies at $-E_A-U_1$, half a Cl₂ at $-D/2$, and NaCl₂ at $I_2-2E_A-U_2$. The reaction energy, products minus reactant, is

$$\Delta E=U_2-U_1+E_A-\frac D2-I_2 .$$

It comes to −2600 kJ/mol. The negative sign means that the model NaCl₂ lies above the tie line between NaCl and Cl₂ and lowers its energy by decomposing. To reach $\Delta E=0$ at these radii, $I_2$ would have to fall to 1900 kJ/mol.

I now ask which radius of Na²⁺ would rescue the compound. The lattice energy needed for $\Delta E=0$ is

$$U_2^*=U_1+I_2-E_A+\frac D2,$$

or 5030 kJ/mol. Problem 5 turns it into a distance of 0.0881 nm. That is shorter than the chloride radius alone, so the thermochemical radius of Na²⁺ would be −0.0919 nm, a negative number. Since $r_->2\rho$, $U$ falls as a cation radius is added to $r_-$. With the other parameters held, no cation radius of zero or more stabilizes the model NaCl₂.

## Problem 7. A model MgCl

Does MgCl, built from Mg⁺ and Cl⁻, hold together against $\mathrm{2\,MgCl\to Mg+MgCl_2}$?

**Solution.** I keep the chlorine parameters and add further assumed ones:

- six-coordinate radii of 0.12 nm for Mg⁺ and 0.07 nm for Mg²⁺;
- ionization energies $I_1$ = 740 kJ/mol for Mg and $I_2$ = 1450 kJ/mol for Mg⁺;
- an energy $S$ = 150 kJ/mol to turn solid Mg into gaseous atoms.

The lattice energies are $U_1$ = 716 kJ/mol for MgCl and $U_2$ = 2510 kJ/mol for MgCl₂. From the elements the formation energies are

$$E_f(\mathrm{MgCl})=S+I_1+\frac D2-E_A-U_1,$$

$$E_f(\mathrm{MgCl_2})=S+I_1+I_2+D-2E_A-U_2 .$$

They are −56.3 kJ/mol and −632 kJ/mol. The model MgCl is thus stable against separation into its elements. Disproportionation is a different test:

$$\Delta E=E_f(\mathrm{MgCl_2})-2E_f(\mathrm{MgCl})=(I_2-I_1)-S-(U_2-2U_1).$$

The chlorine terms cancel, and $\Delta E$ = −519 kJ/mol. MgCl therefore lies above the tie line between Mg and MgCl₂. Its energy above the convex hull of Mg, MgCl, MgCl₂ and Cl₂ is $-\Delta E/2$ = 259 kJ/mol per formula unit. A negative formation energy has not put it on the hull.

The charge factors show where the driving force comes from. One MgCl₂ carries $\nu z_+z_-=6$, while two MgCl carry $2\cdot2=4$. At equal distances $U_2-2U_1$ would equal $U_1$, and here the shorter distance in MgCl₂ enlarges the gain further. The gain exceeds the net atomic cost $I_2-I_1-S$.

Again I invert. Stability against disproportionation requires

$$U_1\ge U_1^*=\frac12\left(U_2+S+I_1-I_2\right),$$

with $U_1^*$ = 976 kJ/mol. The corresponding distance is 0.207 nm, and the thermochemical radius of Mg⁺ would be 0.027 nm. This is smaller than the radius assumed for Mg²⁺. As long as Mg⁺ is taken to be at least as large as Mg²⁺ and the other parameters are held, the model MgCl disproportionates.

The two model compounds fail for opposite reasons. In NaCl₂ the lattice energy cannot pay for the second ionization, whereas in MgCl the gain in lattice energy $U_2-2U_1$ exceeds the net atomic cost $I_2-I_1-S$ and drives the crystal on to MgCl₂.